Question: Why is the conductivity exponent at the mobility edge s = (d−2)ν?

Near a mobility edge E_c the localisation problem has a length ξ that diverges as |E − E_c|^(−ν), and the zero-temperature conductivity on the metallic side goes as σ ∝ |E − E_c|^s. How does one-parameter scaling tie s to ν in d dimensions, without skipping the step from conductance to conductivity? And what does the relation give for a persistent photoconductor of the kind AlₓGa₁₋ₓAs:Si with x = 0.3, where light sets the electron density?

Answer:

The conductance of a large metallic block depends on L/ξ alone and grows as L^(d−2). Together these two facts force σ ∝ ξ^(2−d), and the divergence of ξ then gives s = (d−2)ν. Here is the derivation.

PREMISES AND CONVENTIONS

Take independent electrons at zero temperature in a static, short-range random potential, in d > 2 dimensions. E is the Fermi energy. G(L) is the typical conductance (the geometric mean over disorder) of a hypercube of edge L, and

g(L) = G(L) / (e²/ħ)

is its dimensionless form. The conductivity is σ = lim G(L) L^(2−d) for L → ∞. I assume the following.

(a) One-parameter scaling: d ln g / d ln L = β(g), with the same continuous function β for all E, for L at or above some fixed length L₀.

(b) β has a single zero, at g = g_c. It is twice continuously differentiable there, with slope dβ/d ln g = 1/ν > 0. This slope defines ν.

(c) For large g, β(g) = d − 2 + O(g^(−a)) with some a > 0.

(d) The starting value g₀ = g(L₀) is a smooth function of E. It equals g_c at E = E_c and has a nonzero slope there. I take the slope positive, so that the metal lies at E > E_c. In the opposite case, replace E − E_c by |E − E_c| below.

By (b), β is positive above g_c and negative below it.

STEP 1: THE CONDUCTANCE DEPENDS ON L/ξ ALONE

Let E > E_c, so g₀ > g_c. Separating variables in (a) gives

ln(L/L₀) = ∫ dg′ / [g′ β(g′)], from g₀ to g(L).   (1)

On the interval from g₀ to infinity β is positive and tends to d − 2 > 0, so it stays above some positive constant. Hence g increases with L without bound.

Fix a reference value g* > g_c, the same for all E, and take E close enough to E_c that g₀ < g*. Define ξ as the length at which the growing conductance reaches it: g(ξ) = g*. Subtracting (1) at L = ξ from (1) at general L leaves

ln(L/ξ) = ∫ dg′ / [g′ β(g′)], from g* to g(L).   (2)

The right side is a strictly increasing function of g(L) and contains neither E nor L₀. Inverting it gives

g(L) = F(L/ξ),

with one function F for all these energies.

STEP 2: OHM'S LAW FIXES THE POWER OF ξ

Split the integrand of (2) by writing 1/β = 1/(d−2) + [1/β − 1/(d−2)]:

ln(L/ξ) = ln(g/g*)/(d−2) + ∫ [1/β(g′) − 1/(d−2)] dg′/g′, from g* to g.

By (c) the bracket is O(g′^(−a)), so the integral converges to a constant K as g → ∞. Solving for g at large L,

g(L) → A (L/ξ)^(d−2), with A = g* exp[−(d−2)K].

This is Ohm's law, G ∝ L^(d−2). The constant A depends on β and g*, but not on E. Multiplying by (e²/ħ) L^(2−d) removes L:

σ = (e²/ħ) A ξ^(2−d).   (3)

STEP 3: HOW ξ DIVERGES

Put L = ξ in (1) and use u = ln(g/g_c), with u₀ and u* belonging to g₀ and g*:

ln(ξ/L₀) = ∫ du/β, from u₀ to u*.

By (b), β = u/ν + O(u²) near u = 0, hence 1/β = ν/u + r(u) with r bounded between 0 and u*. Therefore

ln(ξ/L₀) = ν ln(u*/u₀) + ∫ r(u) du, from u₀ to u*.

As u₀ → 0 the last integral tends to a constant R, so

ξ → L₀ (u*)^ν e^R u₀^(−ν).

By (d), u₀ = c(E − E_c) to leading order, with c > 0. Thus

ξ ∝ (E − E_c)^(−ν).   (4)

STEP 4: THE EXPONENT

Inserting (4) in (3),

σ ∝ [(E − E_c)^(−ν)]^(2−d) = (E − E_c)^((d−2)ν),

so

s = (d−2)ν, and in three dimensions s = ν.

Since d > 2 and ν > 0, s is positive and σ goes to zero as E approaches E_c from the metal. At E_c itself g stays at g_c for every L, and G L^(2−d) = (e²/ħ) g_c L^(2−d) → 0. Below E_c the flow keeps g below g_c, so the same limit is zero there too. The conductivity is therefore continuous at the mobility edge.

A FLOW THAT CAN BE SOLVED IN CLOSED FORM

To see every constant, choose the model function

β(g) = (d−2) [1 − (g_c/g)^(1/((d−2)ν))], for g ≥ g_c.

It vanishes at g_c with slope 1/ν in ln g, and it approaches d − 2 with a power-law correction, as (b) and (c) require on the metallic side. With y = (g/g_c)^(1/((d−2)ν)), the scaling equation becomes linear:

dy/d ln L = (y − 1)/ν, so y − 1 = (y₀ − 1)(L/L₀)^(1/ν).

Choose g* so that y = 2 at L = ξ. Then

ξ = L₀ (y₀ − 1)^(−ν),

g(L) = g_c [1 + (L/ξ)^(1/ν)]^((d−2)ν).

For L → ∞ the 1 in the bracket drops out and g → g_c (L/ξ)^(d−2). So A = g_c, and

σ = (e²/ħ) g_c ξ^(2−d) = (e²/ħ) g_c L₀^(2−d) (y₀ − 1)^((d−2)ν).

The power (d−2)ν appears directly.

NUMBERS FOR A MODEL PERSISTENT PHOTOCONDUCTOR

Consider a three-dimensional model of the AlₓGa₁₋ₓAs:Si kind in which each light dose sets an electron density n that remains after the light is switched off. The control parameter is now n instead of E. Let premises (a) to (d) hold with n in place of E and the critical density n_c in place of E_c, so that β and L₀ are the same for all n and g₀ rises smoothly through g_c with nonzero slope at n_c. The same argument then gives σ ∝ (n − n_c)^s as n approaches n_c from above.

All the parameters of this model are assumed:

• critical density n_c = 10¹⁷ cm⁻³
• exponent ν = 1.6
• critical conductance g_c = 0.1
• starting length L₀ = 30 nm
• starting condition y₀ = n/n_c at L₀, for n ≥ n_c

With d = 3 the closed form becomes

ξ = L₀ [(n − n_c)/n_c]^(−ν), σ = (e²/ħ) g_c/ξ.

Let a first dose leave n = 1.1 × 10¹⁷ cm⁻³ and a further dose raise it to n = 1.2 × 10¹⁷ cm⁻³.

After the first dose: (n − n_c)/n_c = 0.10, ξ = 1190 nm, σ = 20.4 S/m.

After the second dose: (n − n_c)/n_c = 0.20, ξ = 394 nm, σ = 61.8 S/m.

The second dose doubles n − n_c. The model conductivity rises by the factor 3.03, which is 2^s with s = ν = 1.6, and ξ shrinks by the same factor.